# Kelvin and Mott Thermopower as Two Limits of One Response, part 2

For electrons in a single one-dimensional parabolic band with a Fermi energy of 54.42 meV at 77 K, the Kelvin formula gives a thermopower of $+19.8\ \mu$V/K, while the Boltzmann equation with short-range defects gives $-34.1\ \mu$V/K. The problem is to explain this difference in sign.

Carriers have charge $q_c$ ($-e$ for electrons). The thermopower $S$ is defined by $\mathcal E=S\nabla T$ at zero particle current, where $\mathcal E$ is the gradient field of the full electrochemical potential that a voltmeter registers. The applied fields vary as $e^{iqx-i\omega t}$: a potential energy $U$, for which $-\nabla U/q_c$ acts as $\mathcal E$, and the dimensionless Luttinger field $\psi$, whose gradient drives the same current as $\nabla T/T$.

With particle number $N$, density $n$ and entropy $\mathcal S$, the slow limit at fixed volume is

$$\boxed{\;S_{\rm slow}=-\frac{1}{q_c}\left(\frac{\partial\mu}{\partial T}\right)_N=\frac{1}{q_c}\left(\frac{\partial\mathcal S}{\partial N}\right)_T\;}$$

For independent carriers with speed $v(\varepsilon)$ and elastic scattering that randomizes the direction of motion,

$$S(q,\omega)=\frac{1}{q_cT}\,
\frac{\int d\varepsilon\,g(-f_0')R\,(\varepsilon-\mu)}{\int d\varepsilon\,g(-f_0')R},$$

$$R\simeq\frac{Dq^2}{Dq^2-i\omega}\qquad(\omega\tau\ll1,\;qv\tau\ll1).$$

Here $g$ includes spin, a prime on $f_0$ denotes $d/d\varepsilon$, $v_x$ is the velocity along the gradient, and $\delta f$ is the change in the distribution. At $\omega=0$ and nonzero $q$, $R=1$ on every shell.

Two earlier checks reappear in the numerical output, both with $k_B$ and the charge set to 1. The three-site Hubbard ring has hopping 1, repulsion 4, temperature 0.7 and $\mu=1$. The clean chain has band energy $-2\cos k$, $\mu=-0.7$, temperature 0.3 and $q=0.01$; its slow value is static and its fast value is taken at $\omega=1$.

## Mott's limit and parabolic bands

The first half considered carriers of charge $q_c$ with energy $\varepsilon$, density of states $g(\varepsilon)$, chemical potential $\mu$ and Fermi function $f_0$. Under elastic scattering with relaxation time $\tau(\varepsilon)$, each energy shell in $d$ dimensions diffuses with $D=v^2\tau/d$. It enters the thermopower $S(q,\omega)$ with weight $g(-f_0')Dq^2/(Dq^2-i\omega)$. If $\omega\to0$ is taken first, the result is the Kelvin formula, $S_{\rm slow}=-(1/q_c)(\partial\mu/\partial T)_n$. We now take $q\to0$ first and compare.

For $\omega\gg Dq^2$, still with $\omega\tau\ll1$, the common factor $iq^2/\omega$ cancels from the ratio. From here on let angular brackets with the subscript $g$ denote the energy average with normalized weight $g(-f_0')$. Then

$$S_{\rm fast}=\frac{1}{q_cT}\,\frac{\langle D(\varepsilon-\mu)\rangle_g}{\langle D\rangle_g}.$$

This is also the thermopower of a steady measurement, although such a measurement is made at zero frequency. The reason is that heat baths, helped by weak inelastic scattering, hold a real temperature gradient in place, whereas a static field $\psi$ produces an equilibrium state. For a local Fermi distribution with gradients of $\mu$ and $T$, in a potential $U$, the drift terms of the Boltzmann equation add up to $-f_0'v_xX$, with

$$X=\nabla(U+\mu)+(\varepsilon-\mu)\frac{\nabla T}{T}.$$

In the steady state the collision term balances them, so the part of $\delta f$ that depends on direction is $\tau v_xf_0'X$. Multiplying by $v_x$ and averaging over directions gives each shell the flux $-gD(-f_0')X$. Setting the total flux to zero yields

$$\nabla(U+\mu)\int gD(-f_0')\,d\varepsilon=-\frac{\nabla T}{T}\int gD(-f_0')(\varepsilon-\mu)\,d\varepsilon ,$$

and $\mathcal E=-\nabla(U+\mu)/q_c$ then equals $S_{\rm fast}\nabla T$. The baths determine the local distribution, and the diffusivities determine the balance of fluxes.

Subtracting the two limits gives their difference without any expansion in temperature:

$$S_{\rm fast}-S_{\rm slow}
=\frac{1}{q_cT}\left[\frac{\langle D\varepsilon\rangle_g}{\langle D\rangle_g}-\langle\varepsilon\rangle_g\right]
=\frac{{\rm Cov}_g(D,\varepsilon)}{q_cT\,\langle D\rangle_g}.$$

The explicit chemical potential has cancelled and remains only in the weight $g(-f_0')$. Within this model, the error of the Kelvin formula as an estimate of the dc thermopower is thus the correlation between the energy of a carrier and its diffusivity. Its sign follows from the identity

$${\rm Cov}_g(D,\varepsilon)=\tfrac12\left\langle\left[D(\varepsilon_1)-D(\varepsilon_2)\right](\varepsilon_1-\varepsilon_2)\right\rangle ,$$

where $\varepsilon_1$ and $\varepsilon_2$ are drawn independently with the weight $g(-f_0')$. If $D$ rises with energy, the product is never negative, and the Kelvin formula misses a contribution with the sign of $q_c$.

For a parabolic band, $\varepsilon=\hbar^2k^2/2m$, the number of states below $\varepsilon$ is proportional to $k^d\propto\varepsilon^{d/2}$, so $g\propto\varepsilon^{d/2-1}$. Let $\tau\propto\varepsilon^r$. Since $v^2\propto\varepsilon$, we have $D\propto\varepsilon^{1+r}$. A power law is monotonic, so within this family the two limits agree only for $r=-1$, where $D$ is constant.

At low temperature we need the mean of $\varepsilon-\mu$ with a weight $w(\varepsilon)(-f_0')$, where $w$ is smooth near $\mu$. Expanding $w(\varepsilon)\simeq w(\mu)+w'(\mu)(\varepsilon-\mu)$ and using that $-f_0'$ is even about $\mu$, we need one integral. With $x=(\varepsilon-\mu)/k_BT$ it is

$$\int_{-\infty}^{\infty}\frac{x^2e^{-x}\,dx}{(1+e^{-x})^2}
=2\sum_{j\ge1}(-1)^{j+1}j\int_0^\infty x^2e^{-jx}dx
=4\sum_{j\ge1}\frac{(-1)^{j+1}}{j^2}=\frac{\pi^2}{3}.$$

The mean is therefore $(\pi^2/3)(k_BT)^2\,w'/w$, and to leading order

$$S=\frac{\pi^2k_B^2T}{3q_c}\left.\frac{d\ln w}{d\varepsilon}\right|_{E_F}.$$

In the transport limit $w=gD$, which is proportional to the conductivity of a shell, and this is Mott's formula. In the slow limit $w=g$. Replacing $\mu$ by the Fermi energy $E_F$ affects only higher orders in $k_BT/E_F$. The power laws give

$$S_{\rm slow}\simeq\frac{\pi^2k_B^2T}{3q_cE_F}\left(\frac d2-1\right),\qquad
S_{\rm fast}\simeq\frac{\pi^2k_B^2T}{3q_cE_F}\left(\frac d2+r\right).$$

At this order the difference between the coefficients is $1+r$ in every dimension. A numerical evaluation at $E_F/k_BT=60$, for $r=-1/2$, 0 and $1/2$, reproduced both sets of coefficients to within 0.02.

In the opposite, nondegenerate limit $-f_0'\propto e^{-\varepsilon/k_BT}$. A weight $y^\nu e^{-y}$ with $y=\varepsilon/k_BT$ has mean $\Gamma(\nu+2)/\Gamma(\nu+1)=\nu+1$. The slow limit has $\nu=d/2-1$ and the transport limit has $\nu=d/2+r$, so

$$S_{\rm slow}=\frac{k_B}{q_c}\left(\frac d2-\frac{\mu}{k_BT}\right),\qquad
S_{\rm fast}=\frac{k_B}{q_c}\left(\frac d2+r+1-\frac{\mu}{k_BT}\right).$$

The difference is now $(k_B/q_c)(1+r)$. In a dilute gas $-\mu/k_BT$ is large, and the two formulas agree in relative terms although their difference does not vanish.

The exponent $r$ must come from the scattering. For short-range defects with an energy-independent matrix element, the golden rule makes the scattering rate proportional to the number of final states, $1/\tau\propto g$. Hence $r=1-d/2$. The transport weight becomes $gD\propto v^2\propto\varepsilon$, because the density of states cancels. Mott's coefficient $d/2+r$ is then 1 in each dimension, while Kelvin's is $-1/2$, 0 and $1/2$ for $d=1$, 2 and 3.

The opposite sign in one dimension can now be read off. The density of states falls with energy. While the gas is degenerate, keeping the density fixed during heating therefore requires $\mu$ to rise, and the entropy per added particle is negative. In a dilute gas it is positive, as the nondegenerate formula shows. Transport sees the same falling density of states, but the rising diffusivity outweighs it.

In two dimensions $g$ is constant, and the Kelvin value can be found in closed form. With $t=E_F/k_BT$, fixed density means $k_BT\ln(1+e^{\mu/k_BT})=E_F$, or $\mu=k_BT\ln(e^t-1)$. Since $dt/dT=-t/T$,

$$-\frac{\partial\mu}{\partial T}=k_B\left[\frac{t\,e^t}{e^t-1}-\ln(e^t-1)\right]
=k_B\left[\frac{t}{e^t-1}-\ln(1-e^{-t})\right]\simeq k_B(t+1)e^{-t}.$$

The second form uses $\ln(e^t-1)=t+\ln(1-e^{-t})$, and the last holds for $t\gg1$. What remains is exponentially small and comes from the thermal tail at the band edge.

For numbers, take electrons with the GaAs mass, $0.067\,m_e$, at 77 K. A bulk density of $10^{18}$ cm$^{-3}$ gives $E_F=54.42$ meV. With $k_BT=6.635$ meV, $t=8.202$. The well and the wire are given the same $E_F$, which corresponds to $1.52\times10^{12}$ cm$^{-2}$ and $1.97\times10^6$ cm$^{-1}$. The common scale is

$$\frac{\pi^2}{3}\,\frac{k_B}{e}\,\frac{k_BT}{E_F}=\frac{3.290\times86.17}{8.202}\ \mu{\rm V/K}=34.56\ \mu{\rm V/K}.$$

Full energy integrals at fixed density give, in $\mu$V/K:

| $d$ | Kelvin | Mott, short-range | Mott, constant $\tau$ |
|---|---|---|---|
| 1 | $+19.80$ | $-34.09$ | $-17.73$ |
| 2 | $-0.22$ | $-34.53$ | $-34.53$ |
| 3 | $-18.23$ | $-34.97$ | $-51.01$ |

The leading-order Kelvin values are $+17.28$, 0 and $-17.28$, so the correction in one dimension is 15% of the leading term. In two dimensions the closed form gives $9.202\,e^{-8.202}\times86.17=0.22$, as in the table. The short-range column is nearly constant because its weight, $\varepsilon(-f_0')$, is the same function in every dimension. Only $\mu/k_BT$ differs slightly, being 8.31, 8.20 and 8.10.

Between the limits $S$ is complex. For bulk short-range defects, with $D_F$ the diffusivity at $E_F$, the model gives $-18.4+1.8i$, $-27.0+8.2i$ and $-34.8+1.6i$ $\mu$V/K at $\omega/(D_Fq^2)=0.1$, 1 and 10. A rough mobility of 3000 cm$^2$/Vs means $D_F\approx110$ cm$^2$/s. For a wavelength $\lambda=10\ \mu$m the crossover frequency is then $2\pi D_F/\lambda^2\approx0.7$ GHz. This curve assumes that shells exchange no energy during a time $1/\omega\approx0.2$ ns. Restricting both partners of an electron-electron collision to a thermal shell suggests a rate of order $(k_BT)^2/\hbar E_F$, or about one per picosecond. The assumption is therefore not met in GaAs, and the intermediate curve is a result of the elastic model. How much the exchange of energy would change it is not calculated here.

How far is the example from real GaAs? The assumption that fails most clearly in bulk is short-range scattering, since the donors are charged. For a screened Coulomb potential with screening length $\ell_s$, the matrix element for scattering through an angle $\theta$ is proportional to $1/[2k^2(1-\cos\theta)+\ell_s^{-2}]$. With $c=\cos\theta$, $b=4k^2\ell_s^2$ and the factor $1-c$ for loss of momentum, the golden rule gives

$$\frac1\tau\propto\varepsilon^{1/2}\int_{-1}^{1}\frac{(1-c)\,dc}{[1+b(1-c)/2]^2}
=\varepsilon^{1/2}\,\frac{4}{b^2}\int_0^b\frac{u\,du}{(1+u)^2},$$

where $u=b(1-c)/2$. Doing the last integral and using $b\propto\varepsilon$ in the prefactor, we find

$$\frac1\tau\propto\varepsilon^{-3/2}\left[\ln(1+b)-\frac{b}{1+b}\right],\qquad b=4k^2\ell_s^2 .$$

Since $b\propto\varepsilon$, and the derivative of the bracket with respect to $b$ is $b/(1+b)^2$, the local exponent is

$$r=\frac32-\frac{b^2/(1+b)^2}{\ln(1+b)-b/(1+b)} .$$

With $\ell_s=5.1$ nm this is 0.95 at $E_F$, and the full integral gives $-81\ \mu$V/K in place of $-35$. The Kelvin value does not contain $\tau$ and stays at $-18$, so the discrepancy grows to more than a factor of four.

The small Kelvin value in the well is fragile. For a 10 nm well with 0.25 eV barriers and the same mass throughout, the first two subbands lie at 32.8 and 125.9 meV. Including the second at fixed $\mu/k_BT$ changes the value from $-0.22$ to $-1.9\ \mu$V/K. Nonparabolicity has a comparable effect. Let $E(1+\alpha E)=\gamma_0+\hbar^2k^2/2m$, where $\gamma_0$ is the confinement term, and set $\beta=1+2\alpha E$. Then $g\propto k^{d-2}\beta$ and $v\propto k/\beta$. If $E_F$ denotes $\hbar^2k_F^2/2m$ at the Fermi wavevector $k_F$, logarithmic differentiation gives

$$c_{\rm Kelvin}=\left(\frac d2-1\right)\beta+\frac{2\alpha E_F}{\beta},\qquad
c_{\rm Mott}=\beta-\frac{4\alpha E_F}{\beta}$$

for short-range defects, as multiples of the scale 34.56 $\mu$V/K. With a rough $\alpha=0.6$ eV$^{-1}$, Kelvin's coefficient in the well becomes 0.059 instead of 0, or about $-2\ \mu$V/K. In bulk it becomes 0.59 instead of 0.5, and Mott's becomes 0.94 instead of 1. In the well the two corrections do not simply add, because nonparabolicity also lowers the second subband: together, at fixed density, they give about $-5\ \mu$V/K.

The positive Kelvin value of the wire also belongs to a single subband. In a square wire of side 10 nm with the same barriers and mass, the lowest level lies at 65 meV and two degenerate levels at 157 meV, only 37 meV above the Fermi level, each with a density of states that diverges at its edge. Including them at fixed density changes the Kelvin value from $+19.8$ to about $-1\ \mu$V/K, and to about $-13\ \mu$V/K with nonparabolicity, so the opposite sign is lost. For a side of 8 nm it is again about $+19\ \mu$V/K. At this $E_F$ and temperature the sign reversal requires confinement of that strength.

Phonons can also drag the electrons along. Phonons with speed $v_s$ and mean free path $\Lambda$ arrive from regions of different temperature. When their occupation is proportional to $T$, they act like a gas drifting at $u=-v_s\Lambda\nabla T/T$. The force on an electron is $eu/\mu_{\rm ac}$, where $\mu_{\rm ac}$ is the mobility that acoustic phonons alone would allow. Balancing it against $-e\mathcal E$ gives $S_{\rm drag}=-v_s\Lambda/(\mu_{\rm ac}T)$. With the rough values $v_s=5$ km/s, $\Lambda=5\ \mu$m and $\mu_{\rm ac}=5.4\times10^5$ cm$^2$/Vs, this is $-6\ \mu$V/K. That mobility comes from an unscreened deformation potential of 7 eV; screening raises it and piezoelectric coupling lowers it, which moves the estimate between about $-4$ and $-8\ \mu$V/K. It is proportional to the assumed path, which is not calculated here. Optical phonons of 36 meV have an occupation of only 0.0044 at 77 K.

Two omissions have not been converted into microvolts. The interaction parameter, the mean electron spacing radius in units of the effective Bohr radius, is $r_s=0.61$ in bulk. This is not small compared with 1, so exchange and correlation may change $\partial\mu/\partial T$. The size of the change is not estimated here, but the Kelvin formula would include it if $\mu(T)$ were known. Interference between scattered waves is also missing. In bulk, $k_F$ times the mean free path is about 19, which supports the semiclassical treatment. In a wire, backscattered waves can localize the carriers, so the one-dimensional Mott values apply only if phase coherence is lost before that happens. The remaining intermediate values are in the numerical output below.

## Numbers as computed

```
Hubbard ring, k=1: cov 0.44902, dS/dN 0.44902, -dmu/dT 0.44902
Clean chain, k=1: slow -0.2344, fast 0.2533
Inputs: T 77 K, n 1.0e+18 cm^-3, mass 0.067 m_e, kappa 12.9
Fermi energy 54.42 meV, kT 6.635 meV, E_F/kT 8.202
Same E_F: well 1.523e+12 cm^-2, wire 1.969e+06 cm^-1
k_B/e 86.173 uV/K
Leading unit (pi^2/3)(k/e)(kT/E_F) 34.56 uV/K
d=1: mu/kT 8.3093, r short-range +0.5
  Kelvin +19.797 uV/K, leading order +17.282 uV/K
  Mott short-range -34.09, constant tau -17.73 uV/K
d=2: mu/kT 8.2020, r short-range +0.0
  Kelvin -0.217 uV/K, leading order -0.000 uV/K
  Mott short-range -34.53, constant tau -34.53 uV/K
d=3: mu/kT 8.0994, r short-range -0.5
  Kelvin -18.230 uV/K, leading order -17.282 uV/K
  Mott short-range -34.97, constant tau -51.01 uV/K
Bulk crossover, short-range defects, factor exp(-i w t):
  w/(D_F q^2) 0.01: Re S -18.23, Im S +0.18 uV/K
  w/(D_F q^2) 0.1: Re S -18.44, Im S +1.79 uV/K
  w/(D_F q^2) 1: Re S -27.00, Im S +8.17 uV/K
  w/(D_F q^2) 10: Re S -34.81, Im S +1.61 uV/K
  w/(D_F q^2) 100: Re S -34.97, Im S +0.16 uV/K
Rough mobility 3000 cm2/Vs: path 61.1 nm, k_F path 18.9
D_F 108.8 cm2/s, wavelength 10 um, crossover 0.684 GHz
Neglected effects (rough material inputs):
Charged donors: screening length 5.12 nm, r at E_F 0.946
  Mott with charged donors, bulk -80.88 uV/K
Well 10 nm, barrier 0.25 eV: E1 32.8, E2 125.9 meV
  Kelvin in well with second subband -1.933 uV/K
Nonparabolicity 0.6 /eV, coefficients of the leading unit:
  d=1: Kelvin -0.510 (parabolic -0.5), Mott +1.020 (parabolic +1)
  d=2: Kelvin +0.059 (parabolic +0.0), Mott +0.981 (parabolic +1)
  d=3: Kelvin +0.593 (parabolic +0.5), Mott +0.940 (parabolic +1)
Drag inputs: deformation 7 eV, stiffness 140 GPa
  sound 5 km/s, phonon path 5 um
  acoustic mobility 5.36e+05 cm2/Vs, drag -6.1 uV/K
Optical phonon 36 meV: occupation 0.0044
Interaction parameter r_s (bulk) 0.61
```
